# What the Splitting of Charge and Spin Intersubband Raman Peaks Measures: test program

```python
"""
Result under test: intersubband modes of an electron gas in a quantum well, adiabatic LSDA.
  charge: wC^2 = E^2 + 2 N E (H + Xn)      spin: wS^2 = E^2 + 2 N E Xm
  hence   wC^2 - wS^2 = 2 N E (H + C),     C = Xn - Xm = element of f_updown (no exchange)
E  : Kohn-Sham gap between subbands 0 and 1;  N : sheet density, all in subband 0
H  : Hartree element of the transition density phi0*phi1
Xn, Xm : elements of the second derivatives of the xc energy density by density n
         and by magnetisation m.
Algebra is in effective atomic units (band mass, static dielectric constant).
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf.dft import libxc

# ---------- inputs: round model parameters ----------
MASS, EPS = 0.07, 12.5
WIDTH_NM, BARRIER_EV, SHEET_CM2 = 30.0, 0.25, 2.0e11
SIDE_NM, STEP_NM = 8.0, 0.25
GAP_EV, SPIN_ORBIT_EV, PHOTON_EV, INDEX = 1.5, 0.34, 1.9, 3.5
LO_EV, TO_EV = 0.036, 0.033
Q_PLANE_CM = 1.0e4

HA = sc.physical_constants['Hartree energy in eV'][0] * MASS / EPS**2
LEN = sc.physical_constants['Bohr radius'][0] * 1e9 * EPS / MASS
SHEET = SHEET_CM2 * (LEN * 1e-7)**2
FUNCTIONAL = 'LDA_X,LDA_C_PW'


def xc(up, down, deriv, code=FUNCTIONAL):
    return libxc.eval_xc(code, (up, down), spin=1, deriv=deriv)


def ground_state(z, bare, sheet):
    """Self-consistent subbands, sinc grid basis, only subband 0 filled."""
    h = z[1] - z[0]
    d = np.subtract.outer(np.arange(len(z)), np.arange(len(z)))
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 6, (-1.0)**np.abs(d) / safe**2) / h**2
    coul = -2 * np.pi * np.abs(np.subtract.outer(z, z)) * h
    dens = sheet * eigh(kin + np.diag(bare))[1][:, 0]**2 / h
    for _ in range(300):
        vxc = xc(dens / 2, dens / 2, 1)[1][0][:, 0]
        e, c = eigh(kin + np.diag(bare + coul @ dens + vxc))
        new = sheet * c[:, 0]**2 / h
        if np.max(np.abs(new - dens)) < 1e-10:
            break
        dens = dens + 0.5 * (new - dens)
    else:
        raise RuntimeError('self-consistency not reached')
    g = SimpleNamespace(z=z, h=h, kin=kin, coul=coul, dens=dens, e=e, c=c,
                        phi=c / np.sqrt(h), sheet=sheet, gap=e[1:] - e[0])
    g.pair = g.phi[:, [0]] * g.phi[:, 1:]
    f = xc(dens / 2, dens / 2, 2)[2][0]
    f_n, f_m = (f[:, 0] + f[:, 1]) / 2, (f[:, 0] - f[:, 1]) / 2
    g.H = h * g.pair.T @ (coul @ g.pair)
    g.Xn = h * g.pair.T @ (f_n[:, None] * g.pair)
    g.Xm = h * g.pair.T @ (f_m[:, None] * g.pair)
    return g


def modes(g, coupling):
    root = np.sqrt(g.gap)
    matrix = np.diag(g.gap**2) + 2 * g.sheet * np.outer(root, root) * coupling
    w2, vec = eigh((matrix + matrix.T) / 2)
    assert w2[0] > 0
    return np.sqrt(w2), vec


def square_well(step_nm):
    count = int(round((WIDTH_NM + 2 * SIDE_NM) / step_nm))
    z_nm = (np.arange(count) - (count - 1) / 2) * step_nm
    bare = np.where(np.abs(z_nm) > WIDTH_NM / 2, BARRIER_EV / HA, 0.0)
    return ground_state(z_nm / LEN, bare, SHEET)


def propagate(g, signs, kick, duration, dt=0.02):
    """Nonlinear time-dependent Kohn-Sham run after a momentum kick of each spin."""
    signs = np.array(signs, float)
    free = (g.c * np.exp(-1j * g.e * dt)) @ g.c.T
    vxc0 = xc(g.dens / 2, g.dens / 2, 1)[1][0]
    psi = np.exp(1j * kick * g.z[:, None] * signs) * g.phi[:, [0]]
    dv = np.zeros((len(g.z), 2))
    signal, charge, spin = [], 0.0, 0.0
    for _ in range(int(round(duration / dt))):
        psi = free @ (np.exp(-0.5j * dt * dv) * psi)
        ns = g.sheet / 2 * np.abs(psi)**2
        dn = ns.sum(axis=1) - g.dens
        dv = (g.coul @ dn)[:, None] + xc(ns[:, 0], ns[:, 1], 1)[1][0] - vxc0
        psi = np.exp(-0.5j * dt * dv) * psi
        signal.append(g.h * g.z @ (ns @ signs))
        charge = max(charge, np.max(np.abs(dn)))
        spin = max(spin, np.max(np.abs(ns[:, 0] - ns[:, 1])))
    return np.array(signal), charge, spin


def main_frequency(signal, dt=0.02):
    t = dt * np.arange(len(signal))
    data = (signal - signal.mean()) * np.hanning(len(signal))

    def power(w):
        return abs(np.sum(data * np.exp(1j * w * t)))
    trial = np.arange(0.2, 4.0, 0.02)
    best = trial[np.argmax([power(w) for w in trial])]
    return minimize_scalar(lambda w: -power(w), bounds=(best - 0.03, best + 0.03),
                           method='bounded', options={'xatol': 1e-7}).x


# ---------- xc kernels against finite differences of the energy ----------
def energy_density(n, m, code):
    up, down = np.array([(n + m) / 2]), np.array([(n - m) / 2])
    return n * xc(up, down, 1, code)[0][0]


def curvatures(n, code):
    s = 3e-3 * n
    mid = energy_density(n, 0.0, code)
    by_n = (energy_density(n + s, 0, code) + energy_density(n - s, 0, code) - 2 * mid) / s**2
    by_m = (energy_density(n, s, code) + energy_density(n, -s, code) - 2 * mid) / s**2
    return by_n, by_m


for n in (0.01, 0.03, 0.08):
    by_n, by_m = curvatures(n, FUNCTIONAL)
    f = xc(np.array([n / 2]), np.array([n / 2]), 2)[2][0][0]
    assert abs(by_n / ((f[0] + f[1]) / 2) - 1) < 1e-4
    assert abs(by_m / ((f[0] - f[1]) / 2) - 1) < 1e-4
    assert by_n < by_m                      # opposite-spin correlation is attractive
    x_n, x_m = curvatures(n, 'LDA_X,')
    assert abs(x_n / x_m - 1) < 1e-4        # exchange alone: same kernel in both channels

# ---------- light-scattering operator from explicit valence states ----------
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ls_value, ls_state = np.linalg.eigh(sum(np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3)))


def scattering(e_s, e_i, photon):
    energy = GAP_EV + SPIN_ORBIT_EV * (0.5 - ls_value) / 1.5
    out = np.kron(e_s.reshape(1, 3), np.eye(2)) @ ls_state
    into = np.kron(e_i.reshape(1, 3), np.eye(2)) @ ls_state.conj()
    return (out / (energy - photon)) @ into.T


e_s, e_i = np.array([0.3, -0.5, 0.8]), np.array([0.6, 0.7, 0.2])
d3, d1 = 1 / (GAP_EV - PHOTON_EV), 1 / (GAP_EV + SPIN_ORBIT_EV - PHOTON_EV)
formula = ((2 * d3 + d1) / 3 * (e_s @ e_i) * np.eye(2)
           - 1j * (d3 - d1) / 3 * np.einsum('k,kab->ab', np.cross(e_s, e_i), pauli))
assert np.allclose(scattering(e_s, e_i, PHOTON_EV), formula, atol=1e-10)
ex, ey = np.eye(3)[0], np.eye(3)[1]


def spin_to_charge(photon):
    return abs(scattering(ex, ey, photon)[0, 0] / scattering(ex, ex, photon)[0, 0])


# ---------- harmonic theorem: lowest charge mode equals the bare frequency ----------
zh = np.linspace(-6, 6, 121)
par = ground_state(zh, 0.5 * zh**2, 0.1)
par_charge = modes(par, par.H + par.Xn)[0][0]
par_spin = modes(par, par.Xm)[0][0]
assert abs(par_charge - 1) < 1e-3
assert abs(par.gap[0] - 1) > 0.02 and abs(par_spin - 1) > 0.02

# ---------- the example ----------
g = square_well(STEP_NM)
E, fermi = g.gap[0], np.pi * SHEET
assert fermi < E
w_charge, vec_charge = modes(g, g.H + g.Xn)
w_spin, vec_spin = modes(g, g.Xm)
wc, ws = w_charge[0], w_spin[0]
hart, xn, xm = SHEET * g.H[0, 0], SHEET * g.Xn[0, 0], SHEET * g.Xm[0, 0]
corr = xn - xm
wc_two = np.sqrt(E**2 + 2 * E * (hart + xn))
ws_two = np.sqrt(E**2 + 2 * E * xm)
assert abs(wc_two / wc - 1) < 0.01 and abs(ws_two / ws - 1) < 0.01
inferred = (wc**2 - ws**2) / (2 * E)
assert abs(inferred / (hart + corr) - 1) < 0.02
running = np.cumsum(g.pair[:, 0]) * g.h
assert abs(4 * np.pi * g.h * np.sum(running**2) / g.H[0, 0] - 1) < 1e-6
no_hartree = modes(g, g.Xn)[0][0]
no_updown = modes(g, g.H + g.Xm)[0][0]

coarse = square_well(2 * STEP_NM)
grid_change = max(abs(modes(coarse, coarse.H + coarse.Xn)[0][0] - wc),
                  abs(modes(coarse, coarse.Xm)[0][0] - ws)) * HA
assert grid_change < 1e-4

# ---------- the same peaks from real-time motion ----------
wc_time = main_frequency(propagate(g, (1, 1), 0.01, 80)[0])
ws_time = main_frequency(propagate(g, (1, -1), 0.01, 80)[0])
assert abs(wc_time / wc - 1) < 3e-3 and abs(ws_time / ws - 1) < 3e-3
_, charge1, spin1 = propagate(g, (1, -1), 0.01, 10)
_, charge2, spin2 = propagate(g, (1, -1), 0.02, 10)
assert abs(charge2 / charge1 - 4) < 0.1 and abs(spin2 / spin1 - 2) < 0.05

# ---------- strengths for backscattered light ----------
hbar_c = sc.hbar * sc.c / sc.e * 1e9
qz_nm = 2 * INDEX * PHOTON_EV / hbar_c
qz = qz_nm * LEN
rho = g.h * g.pair.T @ np.exp(1j * qz * g.z)


def strengths(w, vec):
    s = np.abs(vec.T @ (np.sqrt(g.gap) * rho))**2 / w
    assert abs(np.sum(w * s) / (qz**2 / 2) - 1) < 2e-3
    return s


s_charge, s_spin = strengths(w_charge, vec_charge), strengths(w_spin, vec_spin)

# ---------- sizes of neglected effects ----------
eps_inf = EPS * (TO_EV / LO_EV)**2


def screened_mode(w):
    x = w * HA
    eps_w = eps_inf * (LO_EV**2 - x**2) / (TO_EV**2 - x**2)
    return modes(g, g.H * EPS / eps_w + g.Xn)[0][0]


wc_phonon = brentq(lambda w: screened_mode(w) - w, 0.001 / HA, 0.999 * TO_EV / HA)
kin_phi = g.kin @ g.phi[:, :2]
t_mean = g.h * np.sum(g.phi[:, :2] * kin_phi, axis=0)
t_square = g.h * np.sum(kin_phi**2, axis=0)
nonparabolic = -(t_square[1] - t_square[0]) * HA**2 / GAP_EV
nonpar_spread = 2 * (t_mean[1] - t_mean[0]) * fermi * HA**2 / GAP_EV
q = Q_PLANE_CM * 1e-7 * LEN
pair_spread = q * np.sqrt(2 * np.pi * SHEET)
coul_q = 2 * np.pi / q * np.exp(-q * np.abs(np.subtract.outer(g.z, g.z))) * g.h
hart_change = g.h * g.pair[:, 0] @ coul_q @ g.pair[:, 0] / g.H[0, 0] - 1


def upper_fraction(kelvin):
    kt = sc.k * kelvin / sc.e / HA

    def filling(mu):
        return kt / np.pi * np.logaddexp(0, (mu - g.e[:8]) / kt)
    mu = brentq(lambda m: filling(m).sum() - SHEET, g.e[0] - 40 * kt, g.e[0] + 5)
    return filling(mu)[1:].sum() / SHEET


outside = np.abs(g.z) * LEN > WIDTH_NM / 2
in_barrier = g.dens[outside].sum() * g.h / SHEET
field = sc.e * SHEET_CM2 * 1e4 / (2 * EPS * sc.epsilon_0) * 1e-8
n_max = g.dens.max()
fermi_wave = 2 * np.pi / (3 * np.pi**2 * n_max)**(1 / 3) * LEN
r_s = (3 / (4 * np.pi * n_max))**(1 / 3)
wavenumber = sc.e / (sc.h * sc.c * 100)


def show(label, value, unit='', digits=5):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('band mass / electron mass', MASS, '', 2)
show('static dielectric constant', EPS, '', 1)
show('well width', WIDTH_NM, 'nm', 1)
show('barrier height', BARRIER_EV, 'eV', 2)
print(f'sheet density: {SHEET_CM2:.1e} cm^-2')
show('effective Hartree', HA, 'eV')
show('effective Bohr radius', LEN, 'nm', 3)
show('sheet density, effective a.u.', SHEET, '', 4)
show('Fermi energy in subband 0', fermi * HA, 'eV')
show('subband gap E', E * HA, 'eV')
show('Hartree shift N*H', hart * HA, 'eV')
show('charge xc shift N*Xn', xn * HA, 'eV')
show('spin xc shift N*Xm', xm * HA, 'eV')
show('opposite-spin correlation N*C', corr * HA, 'eV')
show('charge peak, one transition', wc_two * HA, 'eV')
show('spin peak, one transition', ws_two * HA, 'eV')
show('charge peak, all subbands', wc * HA, 'eV')
show('spin peak, all subbands', ws * HA, 'eV')
show('charge peak, Raman shift', wc * HA * wavenumber, 'cm^-1', 1)
show('spin peak, Raman shift', ws * HA * wavenumber, 'cm^-1', 1)
show('peak splitting', (wc - ws) * HA, 'eV')
show('charge peak, real time', wc_time * HA, 'eV')
show('spin peak, real time', ws_time * HA, 'eV')
show('N*(H+C) inferred from peaks', inferred * HA, 'eV')
show('inferred / true Hartree shift', inferred / hart, '', 4)
show('charge peak without Hartree kernel', no_hartree * HA, 'eV')
show('charge peak with Xn replaced by Xm', no_updown * HA, 'eV')
show('charge growth in spin mode, kick doubled', charge2 / charge1, '', 3)
show('spin growth in spin mode, kick doubled', spin2 / spin1, '', 3)
show('largest peak change, grid step doubled', grid_change, 'eV', 6)
show('parabolic well (bare frequency 1): gap', par.gap[0], '', 4)
show('parabolic well: charge mode', par_charge, '', 5)
show('parabolic well: spin mode', par_spin, '', 4)
show('band gap, rough', GAP_EV, 'eV', 2)
show('valence spin-orbit splitting, rough', SPIN_ORBIT_EV, 'eV', 2)
show('photon energy', PHOTON_EV, 'eV', 2)
show('spin/charge amplitude at this photon', spin_to_charge(PHOTON_EV), '', 3)
show('spin/charge amplitude at 1.00 eV', spin_to_charge(1.0), '', 3)
show('refractive index, rough', INDEX, '', 1)
show('wavevector transfer q_z', qz_nm, 'nm^-1', 4)
show('lowest mode share, charge channel', s_charge[0] / s_charge.sum(), '', 3)
show('lowest mode share, spin channel', s_spin[0] / s_spin.sum(), '', 3)
show('LO phonon energy, rough', LO_EV, 'eV', 3)
show('TO phonon energy, rough', TO_EV, 'eV', 3)
show('charge peak with phonon screening', wc_phonon * HA, 'eV')
show('first-order nonparabolic gap shift, barrier tails included', nonparabolic, 'eV')
show('nonparabolic spread of gap', nonpar_spread, 'eV')
print(f'in-plane wavevector: {Q_PLANE_CM:.1e} cm^-1')
show('pair continuum half-width there', pair_spread * HA, 'eV')
show('relative change of H there', hart_change, '', 4)
print(f'upper-subband fraction at 10 K: {upper_fraction(10):.1e}')
show('upper-subband fraction at 77 K', upper_fraction(77), '', 3)
show('electron fraction in barriers', in_barrier, '', 5)
show('field at well edge', field, 'MV/cm', 4)
show('r_s at peak density', r_s, '', 2)
show('local Fermi wavelength at peak density', fermi_wave, 'nm', 1)
print('tests ok')
```

Running it gives:

```
band mass / electron mass: 0.07
static dielectric constant: 12.5
well width: 30.0 nm
barrier height: 0.25 eV
sheet density: 2.0e+11 cm^-2
effective Hartree: 0.01219 eV
effective Bohr radius: 9.450 nm
sheet density, effective a.u.: 0.1786
Fermi energy in subband 0: 0.00684 eV
subband gap E: 0.01256 eV
Hartree shift N*H: 0.00594 eV
charge xc shift N*Xn: -0.00154 eV
spin xc shift N*Xm: -0.00105 eV
opposite-spin correlation N*C: -0.00049 eV
charge peak, one transition: 0.01638 eV
spin peak, one transition: 0.01146 eV
charge peak, all subbands: 0.01638 eV
spin peak, all subbands: 0.01146 eV
charge peak, Raman shift: 132.1 cm^-1
spin peak, Raman shift: 92.4 cm^-1
peak splitting: 0.00492 eV
charge peak, real time: 0.01638 eV
spin peak, real time: 0.01146 eV
N*(H+C) inferred from peaks: 0.00545 eV
inferred / true Hartree shift: 0.9176
charge peak without Hartree kernel: 0.01091 eV
charge peak with Xn replaced by Xm: 0.01675 eV
charge growth in spin mode, kick doubled: 3.999
spin growth in spin mode, kick doubled: 2.000
largest peak change, grid step doubled: 0.000019 eV
parabolic well (bare frequency 1): gap: 0.8276
parabolic well: charge mode: 1.00000
parabolic well: spin mode: 0.7727
band gap, rough: 1.50 eV
valence spin-orbit splitting, rough: 0.34 eV
photon energy: 1.90 eV
spin/charge amplitude at this photon: 0.654
spin/charge amplitude at 1.00 eV: 0.156
refractive index, rough: 3.5
wavevector transfer q_z: 0.0674 nm^-1
lowest mode share, charge channel: 0.923
lowest mode share, spin channel: 0.943
LO phonon energy, rough: 0.036 eV
TO phonon energy, rough: 0.033 eV
charge peak with phonon screening: 0.01616 eV
first-order nonparabolic gap shift, barrier tails included: -0.00044 eV
nonparabolic spread of gap: 0.00012 eV
in-plane wavevector: 1.0e+04 cm^-1
pair continuum half-width there: 0.00012 eV
relative change of H there: -0.0098
upper-subband fraction at 10 K: 1.7e-04
upper-subband fraction at 77 K: 0.181
electron fraction in barriers: 0.00260
field at well edge: 0.0145 MV/cm
r_s at peak density: 1.38
local Fermi wavelength at peak density: 42.8 nm
tests ok
```
